# Why Spin-Orbit Coupling Puts Minority-Spin Weight in a Half-Metal's Gap: test program

```python
"""Minority-spin weight in the gap of a half-metal, caused by spin-orbit coupling.

Result under test: a majority state n at energy e_n inside the minority gap gets
    w = s^2 * sum_m |<m,down|F|n,up>|^2 / (e_n - e_m)^2 + O(s^3),
where F = xi*L_plus/2 is the spin-flip coupling and s scales all coupling constants.
At a crossing of uncoupled majority and minority levels, w is independent of s to leading order.
Where the levels cross after their spin-conserving shifts, w tends to one half, provided the spin-flip element is nonzero.
Model: d shells of Ni and Mn on a zinc-blende network. Energies in eV, k in 1/a.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as charge

# Rough model inputs, in eV
E_NI, E_MN_DOWN, EXCHANGE = -0.25, 0.25, 3.0
V_SIGMA, V_PI = -1.0, 0.5
XI_NI, XI_MN = 0.09, 0.045

# Orbital angular momentum for l = 2, basis m = 2, 1, 0, -1, -2
m_values = np.arange(2, -3, -1)
Lz = np.diag(m_values).astype(complex)
Lp = np.zeros((5, 5), complex)
for i in range(4):
    m = m_values[i + 1]
    Lp[i, i + 1] = np.sqrt(6 - m * (m + 1))
Lx = (Lp + Lp.conj().T) / 2
Ly = (Lp - Lp.conj().T) / 2j
I5 = np.eye(5)


def bond_hopping(direction):
    """Two-centre d-d hopping from projectors on angular momentum along the bond."""
    n = direction / np.linalg.norm(direction)
    along = n[0] * Lx + n[1] * Ly + n[2] * Lz
    A = along @ along
    p_sigma = (A - I5) @ (A - 4 * I5) / 4
    p_pi = -A @ (A - 4 * I5) / 3
    return V_SIGMA * p_sigma + V_PI * p_pi


bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
hops = np.array([bond_hopping(b) for b in bonds])
xi = np.diag([XI_NI, XI_MN])
Z = np.kron(xi, Lz) / 2      # spin-conserving part: +Z for up, -Z for down
F = np.kron(xi, Lp) / 2      # spin-flip part, up to down


def dagger(a):
    return np.conj(np.swapaxes(a, -1, -2))


def one_spin(k, e_ni, e_mn):
    k = np.atleast_2d(k)
    M = np.einsum('kb,bij->kij', np.exp(1j * k @ bonds.T / 4), hops)
    H = np.zeros((len(k), 10, 10), complex)
    H[:, :5, :5] = e_ni * I5
    H[:, 5:, 5:] = e_mn * I5
    H[:, 5:, :5] = M
    H[:, :5, 5:] = dagger(M)
    return H


def spin_blocks(k, ni_exchange=0.0):
    up = one_spin(k, E_NI - ni_exchange / 2, E_MN_DOWN - EXCHANGE)
    down = one_spin(k, E_NI + ni_exchange / 2, E_MN_DOWN)
    return up, down


def solve_full(k, s, conserve=1.0, flip=1.0, ni_exchange=0.0):
    up, down = spin_blocks(k, ni_exchange)
    H = np.zeros((len(up), 20, 20), complex)
    H[:, :10, :10] = up + s * conserve * Z
    H[:, 10:, 10:] = down - s * conserve * Z
    H[:, 10:, :10] = s * flip * F
    H[:, :10, 10:] = s * flip * dagger(F)
    energy, vec = np.linalg.eigh(H)
    return energy, vec, np.sum(abs(vec[:, 10:, :])**2, axis=1)


def average(energy, quantity, centre=0.0, width=0.03):
    g = np.exp(-0.5 * ((energy - centre) / width)**2)
    return np.sum(g * quantity) / np.sum(g)


# Uniform mesh of the fcc Brillouin zone, displaced from symmetry points
N = 12
grid = np.stack(np.meshgrid(*[np.arange(N)] * 3, indexing='ij'), -1).reshape(-1, 3)
reciprocal = 2 * np.pi * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
mesh = ((grid + np.array([0.13, 0.29, 0.41])) / N) @ reciprocal
H_up, H_down = spin_blocks(mesh)
eu, vu = np.linalg.eigh(H_up)
ed, vd = np.linalg.eigh(H_down)

# Level formula from the singular values of the intersite hopping
sing = np.sort(np.linalg.svd(H_up[:, 5:, :5], compute_uv=False), axis=1)
for levels, e_mn in ((eu, E_MN_DOWN - EXCHANGE), (ed, E_MN_DOWN)):
    root = np.sqrt(((E_NI - e_mn) / 2)**2 + sing**2)
    middle = (E_NI + e_mn) / 2
    assert np.allclose(levels[:, 5:], middle + root, atol=1e-9)
    assert np.allclose(levels[:, :5], np.sort(middle - root, axis=1), atol=1e-9)
assert np.min(abs(ed)) >= 0.25 - 1e-9
assert np.any(abs(eu) < 0.1)

# Second-order weights from states computed without spin-orbit coupling
amplitude = dagger(vd) @ F @ vu
denominator = eu[:, None, :] - ed[:, :, None]
terms = abs(amplitude / denominator)**2
weight_pt = terms.sum(axis=1)

# A majority state near midgap, chosen for its distance from other majority levels
step = np.diff(eu, axis=1)
far = np.full((len(eu), 1), np.inf)
separation = np.minimum(np.hstack([far, step]), np.hstack([step, far]))
ik, ib = np.unravel_index(np.argmax(np.where(abs(eu) < 0.1, separation, -1)), eu.shape)
k_state = mesh[ik]
start = np.concatenate([vu[ik, :, ib], np.zeros(10)])


def follow(s):
    energy, vec, w = solve_full(k_state, s)
    j = np.argmax(abs(start.conj() @ vec[0]))
    return energy[0, j], vec[0, :, j], w[0, j]


C = weight_pt[ik, ib]
w_small, w_smaller = follow(0.01)[2], follow(0.005)[2]
slope_state = np.log(w_small / w_smaller) / np.log(2)
assert abs(w_small / 0.01**2 / C - 1) < 0.03
assert abs(slope_state - 2) < 0.03

# Exact elimination of the minority component at full coupling
E_one, vec_one, w_one = follow(1.0)
em, vm = np.linalg.eigh(H_down[ik] - Z)
w_elimination = np.sum(abs(vm.conj().T @ F @ vec_one[:10])**2 / (E_one - em)**2)
assert abs(w_elimination - w_one) < 1e-9

# Upper bound for every state inside the minority gap, at full coupling
E_full, vec_full, w_full = solve_full(mesh, 1.0)
down_soc = np.linalg.eigvalsh(H_down - Z)
lower, upper = down_soc[down_soc < 0].max(), down_soc[down_soc > 0].min()
inside = (E_full > lower + 0.01) & (E_full < upper - 0.01)
distance = np.minimum(E_full - lower, upper - E_full)[inside]
F_norm = np.linalg.norm(F, 2)
ratio = w_full[inside] / (1 - w_full[inside])
assert inside.sum() > 100
assert np.all(ratio <= (F_norm / distance)**2 + 1e-10)

# Zone-averaged minority fraction at midgap
f_pt = average(eu, weight_pt)
fractions = {}
for s in (0.1, 0.2, 0.5):
    energy, _, w = solve_full(mesh, s)
    fractions[s] = average(energy, w)
fractions[1.0] = average(E_full, w_full)
slope_dos = np.log(fractions[0.2] / fractions[0.1]) / np.log(2)
assert abs(fractions[0.1] / 0.1**2 / f_pt - 1) < 0.05
assert abs(slope_dos - 2) < 0.1

# Which part of the coupling is responsible?
energy, _, w = solve_full(mesh, 1.0, flip=0.0)
f_conserving = average(energy, w)
energy, _, w = solve_full(mesh, 0.1, conserve=0.0)
f_flip_scaled = average(energy, w) / 0.1**2
assert f_conserving < 0.01 * fractions[1.0]
assert abs(f_flip_scaled / f_pt - 1) < 0.05

# Degenerate majority triplet at the zone centre: use adapted combinations
gamma = np.zeros(3)
gu, gd = spin_blocks(gamma)
e0, v0 = np.linalg.eigh(gu[0])
em0, vm0 = np.linalg.eigh(gd[0])
select = abs(e0) < 0.25
assert select.sum() == 3 and np.ptp(e0[select]) < 1e-9
U = v0[:, select]
_, rotation = np.linalg.eigh(U.conj().T @ Z @ U)
U = U @ rotation
E_triplet = e0[select].mean()
triplet_pt = np.sum(abs(vm0.conj().T @ F @ U)**2
                    / (E_triplet - em0[:, None])**2, axis=0)
energy, _, w = solve_full(gamma, 0.01)
triplet_full = w[0, abs(energy[0]) < 0.25] / 0.01**2
assert np.allclose(triplet_full, triplet_pt, rtol=0.03)


# Majority-minority crossings on straight lines from the zone centre
def level_difference(t, k_end, s=0.0):
    """Highest majority level minus lowest minority conduction level, no spin flip."""
    a, b = spin_blocks(t * k_end)
    return np.linalg.eigvalsh(a[0] + s * Z)[9] - np.linalg.eigvalsh(b[0] - s * Z)[5]


def find_crossing(k_end):
    t = brentq(level_difference, 0, 1, args=(k_end,), xtol=1e-14)
    a, b = spin_blocks(t * k_end)
    e_a, v_a = np.linalg.eigh(a[0])
    e_b, v_b = np.linalg.eigh(b[0])
    u, d = v_a[:, 9], v_b[:, 5]
    flip = d.conj() @ F @ u
    shift_up = (u.conj() @ Z @ u).real
    shift_down = -(d.conj() @ Z @ d).real
    pair = np.array([[shift_up, flip.conjugate()], [flip, shift_down]])
    return dict(t=t, k_end=k_end, energy=e_a[9], flip=abs(flip),
                split=abs(shift_up - shift_down),
                isolation=min(e_a[9] - e_a[8], e_b[6] - e_b[5]),
                weights=np.sort(abs(np.linalg.eigh(pair)[1][1])**2))


def pair_weights_full(k, s, energy_centre):
    energy, _, w = solve_full(k, s)
    nearest = np.argsort(abs(energy[0] - energy_centre))[:2]
    return np.sort(w[0, nearest])


# One crossing near a cubic axis, and a set of well-isolated ones elsewhere
near_axis = find_crossing(np.array([6.0, 0.9, 0.5]))
ends = np.where(eu[:, 9] - ed[:, 5] > 0.03)[0]
cases = []
for index in ends[::max(1, len(ends) // 60)]:
    case = find_crossing(mesh[index])
    before = level_difference(case['t'] - 0.01, case['k_end'])
    after = level_difference(case['t'] + 0.01, case['k_end'])
    if case['isolation'] > 0.02 and before < -0.002 and after > 0.002:
        cases.append(case)
assert len(cases) > 0
strong = max(cases, key=lambda c: c['flip'])
for case in cases + [near_axis]:
    full = pair_weights_full(case['t'] * case['k_end'], 1e-5, case['energy'])
    assert np.allclose(full, case['weights'], atol=0.01)
    assert abs(case['energy']) >= 0.25 - 1e-9

# Same crossing at two strengths, before and after allowing for conserving shifts
bare_weight, shifted_weight = {}, {}
for s in (1e-5, 1e-4):
    k_end, t0 = strong['k_end'], strong['t']
    bare_weight[s] = pair_weights_full(t0 * k_end, s, strong['energy'])
    axis_full = pair_weights_full(near_axis['t'] * near_axis['k_end'], s,
                                  near_axis['energy'])
    assert np.allclose(bare_weight[s], strong['weights'], atol=0.01)
    assert np.allclose(axis_full, near_axis['weights'], atol=0.01)
    t1 = brentq(level_difference, t0 - 0.01, t0 + 0.01, args=(k_end, s), xtol=1e-14)
    centre = np.linalg.eigvalsh(spin_blocks(t1 * k_end)[0][0] + s * Z)[9]
    shifted_weight[s] = pair_weights_full(t1 * k_end, s, centre)
    assert np.allclose(shifted_weight[s], 0.5, atol=0.02)

# Sizes of neglected effects, from rough inputs
numerator = np.sum(abs(amplitude)**2, axis=1)
D_eff = np.sqrt(average(eu, numerator) / f_pt)
P_SHARE, XI_P = 0.2, 0.4
f_p_shell = P_SHARE * XI_P**2 / 3 / D_eff**2
NI_EXCHANGE = 0.15
energy, _, w = solve_full(mesh, 1.0, ni_exchange=NI_EXCHANGE)
f_ni = average(energy, w, centre=NI_EXCHANGE / 4, width=0.02)
T, T_CURIE, SPIN = 300.0, 700.0, 2.0
kT = k_boltzmann * T / charge


def brillouin(x):
    a = (2 * SPIN + 1) / (2 * SPIN)
    c = 1 / (2 * SPIN)
    return a / np.tanh(a * x) - c / np.tanh(c * x)


field = 3 * SPIN / (SPIN + 1) * T_CURIE / T
magnetization = brentq(lambda q: brillouin(field * q) - q, 0.1, 1.0)
f_tilt = (1 - magnetization) / 2
edge_distance = min(-lower, upper)
edge_occupation = 1 / (np.exp(edge_distance / kT) + 1)

print(f"Ni level, both spins: {E_NI:.2f} eV; Mn minority level: {E_MN_DOWN:.2f} eV")
print(f"Mn exchange splitting: {EXCHANGE:.1f} eV")
print(f"hopping sigma, pi: {V_SIGMA:.2f}, {V_PI:.2f} eV (delta = 0)")
print(f"spin-orbit constants Ni, Mn: {XI_NI:.3f}, {XI_MN:.3f} eV")
print(f"k points in mesh: {len(mesh)}; Gaussian width at midgap: 0.03 eV")
print(f"minority edges on mesh, no coupling: {ed[:, :5].max():.4f}, {ed[:, 5:].min():.4f} eV")
print(f"minority-block edges on mesh, with conserving coupling: {lower:.4f}, {upper:.4f} eV")
print(f"upper majority bands span: {eu[:, 5:].min():.3f} to {eu[:, 5:].max():.3f} eV")
print("-- one isolated majority state --")
print("k times a: " + ", ".join(f"{x:.4f}" for x in k_state))
print(f"energy without coupling: {eu[ik, ib]:.4f} eV")
print(f"nearest other majority level: {separation[ik, ib]:.4f} eV away")
for j in np.argsort(terms[ik, :, ib])[::-1][:3]:
    print(f"partner at {ed[ik, j]:.4f} eV: |F| = {abs(amplitude[ik, j, ib]):.5f} eV, "
          f"denominator {denominator[ik, j, ib]:.4f} eV, weight {terms[ik, j, ib]:.6f}")
print(f"weight from minority valence bands: {terms[ik, :5, ib].sum():.6f}")
print(f"weight from minority conduction bands: {terms[ik, 5:, ib].sum():.6f}")
print(f"second-order weight at s = 1: {C:.6f}")
for s in (0.25, 0.5, 1.0):
    w = follow(s)[2]
    print(f"full weight at s = {s:.2f}: {w:.6f}; divided by s^2: {w/s**2:.6f}")
print(f"power of s for this state, s = 0.005 to 0.01: {slope_state:.4f}")
print("-- all states near midgap --")
print(f"second-order minority fraction at s = 1: {100*f_pt:.4f} %")
for s, f in fractions.items():
    print(f"full fraction at s = {s:.1f}: {100*f:.5f} %; divided by s^2: {100*f/s**2:.4f} %")
print(f"power of s, s = 0.1 to 0.2: {slope_dos:.4f}")
print(f"spin polarization at s = 1: {100*(1-2*fractions[1.0]):.3f} %")
for centre in (-0.08, 0.08):
    f = average(E_full, w_full, centre, 0.015)
    print(f"full fraction at {centre:+.2f} eV (width 0.015 eV): {100*f:.4f} %")
print(f"fraction with spin-conserving coupling only: {100*f_conserving:.2e} %")
print(f"flip-only fraction at s = 0.1, divided by s^2: {100*f_flip_scaled:.4f} %")
print(f"norm of spin-flip coupling: {F_norm:.4f} eV")
print(f"largest ratio of w/(1-w) to its bound: {np.max(ratio*distance**2)/F_norm**2:.4f}")
print("-- degeneracies --")
print(f"zone-centre majority triplet: {E_triplet:.4f} eV")
print("triplet w/s^2, second order: " + ", ".join(f"{x:.5f}" for x in triplet_pt))
print("triplet w/s^2, full at s = 0.01: " + ", ".join(f"{x:.5f}" for x in triplet_full))
small = [c['weights'][0] for c in cases]
print(f"{len(cases)} isolated crossings: smaller weight {min(small):.4f} to {max(small):.4f}")
for name, c in (("near-axis", near_axis), ("strong-flip", strong)):
    print(f"{name} crossing at {c['energy']:.4f} eV: flip element {c['flip']:.5f} eV, "
          f"diagonal difference {c['split']:.5f} eV")
    print(f"{name} weights from 2x2 problem: {c['weights'][0]:.4f}, {c['weights'][1]:.4f}")
for s in bare_weight:
    a, b = bare_weight[s], shifted_weight[s]
    print(f"strong-flip, full at s = {s:.0e}: {a[0]:.4f}, {a[1]:.4f}; "
          f"at shifted crossing: {b[0]:.4f}, {b[1]:.4f}")
print("-- neglected effects, rough estimates --")
print(f"effective energy denominator: {D_eff:.4f} eV")
print(f"Sb p share {P_SHARE:.1f}, constant {XI_P:.1f} eV: added fraction {100*f_p_shell:.3f} %")
print(f"Ni exchange {NI_EXCHANGE:.2f} eV: fraction at new midgap, lower because of the energy shift, not the exchange: {100*f_ni:.3f} %")
print(f"T = {T:.0f} K, Curie temperature {T_CURIE:.0f} K, spin {SPIN:.0f}: kT = {kT:.5f} eV")
print(f"mean-field magnetization: {magnetization:.4f}; tilt fraction {100*f_tilt:.3f} %")
print(f"nearest edge on mesh {edge_distance:.4f} eV away: thermal occupation {edge_occupation:.2e}")
print("done: every assertion held")
```

Printed output:

```
Ni level, both spins: -0.25 eV; Mn minority level: 0.25 eV
Mn exchange splitting: 3.0 eV
hopping sigma, pi: -1.00, 0.50 eV (delta = 0)
spin-orbit constants Ni, Mn: 0.090, 0.045 eV
k points in mesh: 1728; Gaussian width at midgap: 0.03 eV
minority edges on mesh, no coupling: -0.2500, 0.2500 eV
minority-block edges on mesh, with conserving coupling: -0.1841, 0.2191 eV
upper majority bands span: -0.250 to 0.644 eV
-- one isolated majority state --
k times a: 5.5344, 6.4141, 1.0524
energy without coupling: 0.0868 eV
nearest other majority level: 0.2703 eV away
partner at -0.4828 eV: |F| = 0.02830 eV, denominator 0.5696 eV, weight 0.002468
partner at -1.5567 eV: |F| = 0.04936 eV, denominator 1.6434 eV, weight 0.000902
partner at 0.4828 eV: |F| = 0.01075 eV, denominator -0.3960 eV, weight 0.000737
weight from minority valence bands: 0.004831
weight from minority conduction bands: 0.001760
second-order weight at s = 1: 0.006591
full weight at s = 0.25: 0.000400; divided by s^2: 0.006402
full weight at s = 0.50: 0.001543; divided by s^2: 0.006171
full weight at s = 1.00: 0.005629; divided by s^2: 0.005629
power of s for this state, s = 0.005 to 0.01: 1.9993
-- all states near midgap --
second-order minority fraction at s = 1: 1.9228 %
full fraction at s = 0.1: 0.01892 %; divided by s^2: 1.8920 %
full fraction at s = 0.2: 0.07469 %; divided by s^2: 1.8673 %
full fraction at s = 0.5: 0.45652 %; divided by s^2: 1.8261 %
full fraction at s = 1.0: 1.84195 %; divided by s^2: 1.8420 %
power of s, s = 0.1 to 0.2: 1.9811
spin polarization at s = 1: 96.316 %
full fraction at -0.08 eV (width 0.015 eV): 3.1503 %
full fraction at +0.08 eV (width 0.015 eV): 1.1930 %
fraction with spin-conserving coupling only: 1.84e-09 %
flip-only fraction at s = 0.1, divided by s^2: 1.9246 %
norm of spin-flip coupling: 0.1102 eV
largest ratio of w/(1-w) to its bound: 0.2688
-- degeneracies --
zone-centre majority triplet: 0.0338 eV
triplet w/s^2, second order: 0.00601, 0.00445, 0.00645
triplet w/s^2, full at s = 0.01: 0.00601, 0.00447, 0.00645
62 isolated crossings: smaller weight 0.0013 to 0.4934
near-axis crossing at 0.3664 eV: flip element 0.00534 eV, diagonal difference 0.02334 eV
near-axis weights from 2x2 problem: 0.0453, 0.9547
strong-flip crossing at 0.5163 eV: flip element 0.02625 eV, diagonal difference 0.03539 eV
strong-flip weights from 2x2 problem: 0.2205, 0.7795
strong-flip, full at s = 1e-05: 0.2205, 0.7795; at shifted crossing: 0.5000, 0.5000
strong-flip, full at s = 1e-04: 0.2205, 0.7795; at shifted crossing: 0.5000, 0.5000
-- neglected effects, rough estimates --
effective energy denominator: 0.6287 eV
Sb p share 0.2, constant 0.4 eV: added fraction 2.698 %
Ni exchange 0.15 eV: fraction at new midgap, lower because of the energy shift, not the exchange: 1.401 %
T = 300 K, Curie temperature 700 K, spin 2: kT = 0.02585 eV
mean-field magnetization: 0.9367; tilt fraction 3.164 %
nearest edge on mesh 0.1841 eV away: thermal occupation 8.06e-04
done: every assertion held
```
